# The Half Rule for Interface Anisotropy and Its Atomic Shares: a program that tests the result

```python
"""Half rule for magnetic anisotropy from spin-orbit coupling.

Claim: for H = H0(n) + s*V, V = sum_i xi_i L_i.S, with no first-order term,
    F(x) - F(z) = (1/2) [<sV>_x - <sV>_z] + O(s^3),
and the right side is a sum over atoms i.
F: free energy at fixed electron number; n: magnetization direction;
s: scale of the coupling (1 = full); xi_i: spin-orbit constant of atom i.
K_ij: second-order pair matrix, E2 = (1/2) sum_ij K_ij.
Model: d orbitals on square layers, cobalt on top of iridium, rough values.
Energies in eV inside the program; lengths in units of the atom spacing.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, zeta

# ---------------- parameters (rough typical values) ----------------
XI = {"Co": 0.07, "Ir": 0.50}            # spin-orbit constants, eV
HOP = {"Co": (-0.5, 0.25, -0.05),        # dd sigma, pi, delta, eV
       "Ir": (-1.0, 0.50, -0.10)}
ELECTRONS = {"Co": 8.0, "Ir": 7.5}       # d electrons per atom
EXCHANGE = 2.0                           # cobalt exchange splitting, eV
SPACING = 0.27e-9                        # atom spacing, m
TEMPERATURE = 300.0                      # K
KT = const.k * TEMPERATURE / const.e     # eV
X_DIR, Z_DIR = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])

# ---------------- angular momentum in real d orbitals ----------------
m = np.arange(-2, 3)
raising = np.zeros((5, 5), complex)
for j in range(4):
    raising[j + 1, j] = np.sqrt(6 - m[j] * (m[j] + 1))
r2 = 1 / np.sqrt(2)
real_orbitals = np.array([               # xy, yz, z2, xz, x2-y2
    [1j * r2, 0, 0, 0, -1j * r2], [0, 1j * r2, 0, 1j * r2, 0],
    [0, 0, 1, 0, 0], [0, r2, 0, -r2, 0], [r2, 0, 0, 0, r2]])
L_m = [(raising + raising.T) / 2, (raising - raising.T) / 2j,
       np.diag(m).astype(complex)]
L = np.array([real_orbitals.conj() @ a @ real_orbitals.T for a in L_m])
assert np.abs(L.real).max() < 1e-12      # L is imaginary: quenching
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def hopping(direction, strengths):
    """Two-centre d-d hopping from projectors on (L.d)^2 = 0, 1, 4."""
    d = np.array(direction) / np.linalg.norm(direction)
    l_d = np.einsum("a,aij->ij", d, L)
    a, one = (l_d @ l_d).real, np.eye(5)
    p0 = (a - one) @ (a - 4 * one) / 4
    p1 = -a @ (a - 4 * one) / 3
    p2 = a @ (a - one) / 12
    return strengths[0] * p0 + strengths[1] * p1 + strengths[2] * p2


def mesh(size, half=True):
    g = (np.arange(size) + 0.5) * 2 * np.pi / size - np.pi
    gx = g[g > 0] if half else g
    return np.array([(a, b) for a in gx for b in g])


def make_film(layers, ir_level, k):
    """Spin-independent Bloch matrices and local operators of a film."""
    count = len(layers)
    size = 5 * count
    h = np.zeros((len(k), size, size), complex)
    for i, atom in enumerate(layers):
        block = slice(5 * i, 5 * i + 5)
        h[:, block, block] += (ir_level if atom == "Ir" else 0.0) * np.eye(5)
        for d in [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0)]:
            phase = np.exp(1j * k @ np.array(d[:2]))
            h[:, block, block] += phase[:, None, None] * hopping(d, HOP[atom])
        if i + 1 < count:
            below = slice(5 * i + 5, 5 * i + 10)
            mixed = [np.sign(p) * np.sqrt(p * q)
                     for p, q in zip(HOP[atom], HOP[layers[i + 1]])]
            for a in (-0.5, 0.5):
                for b in (-0.5, 0.5):
                    phase = np.exp(1j * k @ np.array([a, b]))
                    t = hopping((a, b, -r2), mixed)
                    h[:, block, below] += phase[:, None, None] * t
            h[:, below, block] = h[:, block, below].conj().swapaxes(1, 2)
    site = [np.diag(np.eye(count)[i]) for i in range(count)]
    ls = [sum(np.kron(SIGMA[a] / 2, np.kron(p, L[a])) for a in range(3))
          for p in site]
    return SimpleNamespace(
        h=h, size=size, site=[np.kron(p, np.eye(5)) for p in site], ls=ls,
        xi=np.array([XI[a] for a in layers]),
        electrons=sum(ELECTRONS[a] for a in layers))


def solve(film, n, xi):
    """Free energy, site spin-orbit energies, moments and occupations."""
    size, nk = film.size, len(film.h)
    n_sigma = np.einsum("a,aij->ij", n, SIGMA)
    local = -EXCHANGE / 2 * np.kron(n_sigma, film.site[0])
    local = local + sum(x * w for x, w in zip(xi, film.ls))
    h = np.zeros((nk, 2 * size, 2 * size), complex)
    h[:, :size, :size] = film.h
    h[:, size:, size:] = film.h
    e, c = np.linalg.eigh(h + local)
    mu = brentq(lambda u: expit((u - e) / KT).sum() / nk - film.electrons,
                e.min() - 1, e.max() + 1, xtol=1e-13)
    f = expit((mu - e) / KT)
    free = (-KT * np.logaddexp(0, (mu - e) / KT).sum() / nk
            + mu * film.electrons)
    rho = ((c * f[:, None, :]) @ c.conj().swapaxes(1, 2)).mean(axis=0)

    def mean(op):
        return np.sum(rho * op.T).real
    return SimpleNamespace(
        free=free, e=e, c=c, f=f, mu=mu,
        so=np.array([x * mean(w) for x, w in zip(xi, film.ls)]),
        moment=np.array([mean(np.kron(n_sigma, p)) for p in film.site]),
        occ=np.array([mean(np.kron(np.eye(2), p)) for p in film.site]))


def pair_matrix(film, n):
    """K_ij by explicit sum over states of the film without spin-orbit."""
    r = solve(film, n, 0 * film.xi)
    gap = r.e[:, :, None] - r.e[:, None, :]
    middle = (r.e[:, :, None] + r.e[:, None, :]) / 2
    f_mid = expit((r.mu - middle) / KT)
    close = np.abs(gap) < 1e-5
    ratio = np.where(close, -f_mid * (1 - f_mid) / KT,
                     (r.f[:, :, None] - r.f[:, None, :])
                     / np.where(close, 1.0, gap))
    v = [r.c.conj().swapaxes(1, 2) @ (x * w) @ r.c
         for x, w in zip(film.xi, film.ls)]
    k_ij = np.array([[(ratio * a * b.swapaxes(1, 2)).sum().real
                      for b in v] for a in v]) / len(r.e)
    first = np.einsum("kn,knn->k", r.f, sum(v)).real
    return k_ij, first, r


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# ---------------- single ion: rule, error order, failure ----------------
def ion(levels, s):
    """x minus z of (energy, <sV>, <H0>) for one electron."""
    out = []
    for n in (X_DIR, Z_DIR):
        n_sigma = np.einsum("a,aij->ij", n, SIGMA)
        h0 = (np.kron(np.eye(2), np.diag(levels))
              - EXCHANGE / 2 * np.kron(n_sigma, np.eye(5)))
        v = XI["Co"] * sum(np.kron(SIGMA[a] / 2, L[a]) for a in range(3))
        e, c = np.linalg.eigh(h0 + s * v)
        g = c[:, 0]
        out.append([e[0], s * (g.conj() @ v @ g).real,
                    (g.conj() @ h0 @ g).real])
    return np.array(out[0]) - np.array(out[1])


single = [0.9, 0.3, 1.2, 0.0, 0.7]
doublet = [0.9, 0.0, 1.2, 0.0, 0.7]
ion_a, ion_b, ion_d = ion(single, 0.01), ion(single, 0.005), ion(doublet, 0.01)
ratio_single = ion_a[0] / ion_a[1]
ratio_doublet = ion_d[0] / ion_d[1]
payback = ion_a[2] / ion_a[1]
error_growth = (ion_a[1] / 2 - ion_a[0]) / (ion_b[1] / 2 - ion_b[0])
assert abs(ratio_single - 0.5) < 0.01
assert abs(payback + 0.5) < 0.01
assert abs(ratio_doublet - 1.0) < 0.01
assert error_growth > 7                  # third order or higher

# ---------------- iridium level from layer neutrality ----------------
PAIR = ("Co", "Ir")


def cobalt_excess(level):
    film = make_film(PAIR, level, mesh(12))
    return solve(film, Z_DIR, 0 * film.xi).occ[0] - ELECTRONS["Co"]


ir_level = round(brentq(cobalt_excess, -4, 4, xtol=1e-3), 2)

# ---------------- Hellmann-Feynman at full coupling, site by site --------
small_half = make_film(PAIR, ir_level, mesh(12))
small_full = make_film(PAIR, ir_level, mesh(12, half=False))
hf_error = 0.0
for n in (X_DIR, Z_DIR):
    a = solve(small_half, n, small_half.xi)
    b = solve(small_full, n, small_full.xi)
    assert abs(a.free - b.free) < 1e-9   # half of the zone is enough
    assert np.abs(a.so - b.so).max() < 1e-9
    for i in range(2):
        step = 1e-3 * np.eye(2)[i]
        up = solve(small_half, n, small_half.xi * (1 + step)).free
        down = solve(small_half, n, small_half.xi * (1 - step)).free
        hf_error = max(hf_error, abs((up - down) / 2e-3 - a.so[i]))
assert hf_error < 1e-5

# ---------------- second order: three independent roads ----------------
MESH, FINE = 40, 60
film = make_film(PAIR, ir_level, mesh(MESH))
k_x, first_x, bare_x = pair_matrix(film, X_DIR)
k_z, first_z, bare_z = pair_matrix(film, Z_DIR)
k_45, _, _ = pair_matrix(film, (X_DIR + Z_DIR) / np.sqrt(2))
assert abs(bare_x.free - bare_z.free) < 1e-10
assert max(abs(first_x.mean()), abs(first_z.mean())) < 1e-10
assert np.abs(first_x).max() > 1e-5      # single k points do contribute
assert np.abs(k_45 - (k_x + k_z) / 2).max() < 1e-8
dk = k_x - k_z
share2 = dk.sum(axis=1) / 2
total2 = dk.sum() / 2


def small_coupling(mask, s=0.002):
    """Even part in s of x-z free energy and site <sV>, over s^2."""
    free, so = 0.0, np.zeros(2)
    for sign in (1, -1):
        x = solve(film, X_DIR, sign * s * film.xi * mask)
        z = solve(film, Z_DIR, sign * s * film.xi * mask)
        free += (x.free - z.free) / 2 / s**2
        so += (x.so - z.so) / 2 / s**2
    return free, so


free_small, so_small = small_coupling(np.array([1, 1]))
free_ir_only, _ = small_coupling(np.array([0, 1]))
scale = max(np.abs(share2).max(), np.abs(dk).max() / 2)
assert abs(free_small - so_small.sum() / 2) < 0.01 * scale
assert abs(free_small - total2) < 0.01 * scale
assert np.abs(so_small / 2 - share2).max() < 0.01 * scale
assert abs(free_ir_only - dk[1, 1] / 2) < 0.01 * scale

# ---------------- growing coupling up to full strength ----------------
scan = []
for s in (0.1, 0.25, 0.5, 1.0):
    x, z = solve(film, X_DIR, s * film.xi), solve(film, Z_DIR, s * film.xi)
    scan.append((s, x.free - z.free, (x.so - z.so) / 2))
full_free, full_share = scan[-1][1], scan[-1][2]
full_x, full_z = x, z

# ------- sizes of some neglected effects (not exchange on iridium) -------
fine = make_film(PAIR, ir_level, mesh(FINE))
fine2 = (pair_matrix(fine, X_DIR)[0] - pair_matrix(fine, Z_DIR)[0]).sum() / 2
fx, fz = solve(fine, X_DIR, fine.xi), solve(fine, Z_DIR, fine.xi)
thick = make_film(("Co", "Ir", "Ir"), ir_level, mesh(MESH))
tx, tz = solve(thick, X_DIR, thick.xi), solve(thick, Z_DIR, thick.xi)

radius = 300
grid = np.arange(-radius, radius + 1)
dist2 = (grid[:, None]**2 + grid[None, :]**2).astype(float)
inside = (dist2 > 0) & (dist2 <= radius**2)
lattice_sum = (dist2[inside]**-1.5).sum() + 2 * np.pi / radius
closed_sum = 4 * zeta(1.5) * (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 4**1.5
assert abs(lattice_sum - closed_sum) < 1e-3
mu_b = const.physical_constants["Bohr magneton"][0]
co_moment = bare_z.moment[0]
dipole = (-0.75 * lattice_sum * const.mu_0 * (co_moment * mu_b)**2
          / (4 * np.pi * SPACING**3) / const.e)   # x minus z, eV

dm = [r.moment[0] - co_moment for r in (full_x, full_z)]
dq = [r.occ[0] - bare_z.occ[0] for r in (full_x, full_z)]
CHARGE_U = 2.0                           # rough layer charging energy, eV
relax_spin = EXCHANGE / co_moment / 4 * abs(dm[0]**2 - dm[1]**2)
relax_charge = CHARGE_U / 2 * abs(dq[0]**2 - dq[1]**2)
REDUCED_M = 0.9                          # rough M(300 K)/M(0)

# ---------------- printed numbers ----------------
to_mj = 1e-3 * const.e / SPACING**2 * 1e3   # meV per atom -> mJ/m2
print("All anisotropies: x minus z, per Co atom; positive = easy axis z")
show("Spin-orbit constant Co", XI["Co"], "eV", 2)
show("Spin-orbit constant Ir", XI["Ir"], "eV", 2)
print("Hopping sigma, pi, delta Co:", *HOP["Co"], "eV")
print("Hopping sigma, pi, delta Ir:", *HOP["Ir"], "eV")
print("d electrons Co, Ir:", ELECTRONS["Co"], ELECTRONS["Ir"])
show("Exchange splitting Co", EXCHANGE, "eV", 1)
show("Atom spacing", SPACING * 1e9, "nm", 2)
show("Temperature", TEMPERATURE, "K", 0)
show("Thermal energy kT", KT * 1e3, "meV", 2)
show("Ir level above Co level (nearly neutral layers)", ir_level, "eV", 2)
show("Spin moment Co, no spin-orbit", co_moment, "Bohr magnetons", 3)
show("Spin moment Ir, no spin-orbit", bare_z.moment[1], "Bohr magnetons", 3)
print("Single ion levels xy,yz,z2,xz,x2-y2:", *single, "eV")
show("Ion, single ground orbital: dE/d<sV>", ratio_single)
show("Ion, single ground orbital: d<H0>/d<sV>", payback)
show("Ion, doublet (yz level 0): dE/d<sV>", ratio_doublet)
show("Ion: error ratio when s doubles", error_growth, "", 2)
print(f"Largest site Hellmann-Feynman error: {hf_error:.1e} eV")
show("Largest first-order term at one k, n=x",
     np.abs(first_x).max() * 1e3, "meV", 3)
print(f"Its average over k: {abs(first_x.mean()) * 1e3:.1e} meV")
print(f"k mesh: {MESH} x {MESH}")
show("Second order, K CoCo anisotropy", dk[0, 0] * 1e3, "meV")
show("Second order, K CoIr anisotropy", dk[0, 1] * 1e3, "meV")
show("Second order, K IrIr anisotropy", dk[1, 1] * 1e3, "meV")
show("Second order, share of Co", share2[0] * 1e3, "meV")
show("Second order, share of Ir", share2[1] * 1e3, "meV")
show("Second order, total from states", total2 * 1e3, "meV")
show("Same from free energy at small s", free_small * 1e3, "meV")
show("Same from half <sV> at small s", so_small.sum() / 2 * 1e3, "meV")
show("Second order, lost if Co coupling removed", (total2 - dk[1, 1] / 2) * 1e3, "meV")
show("Second order, lost if Ir coupling removed", (total2 - dk[0, 0] / 2) * 1e3, "meV")
for s, free, share in scan:
    print(f"s={s:.2f}: free energy {free * 1e3:.4f}, "
          f"half rule {share.sum() * 1e3:.4f} meV")
show("Full coupling, half <V> on Co", full_share[0] * 1e3, "meV")
show("Full coupling, half <V> on Ir", full_share[1] * 1e3, "meV")
show("Full coupling, free energy", full_free * 1e3 * to_mj, "mJ/m2", 2)
show("Full coupling, half rule", full_share.sum() * 1e3 * to_mj, "mJ/m2", 2)
show("Second order, total", total2 * 1e3 * to_mj, "mJ/m2", 2)
print(f"Finer k mesh: {FINE} x {FINE}")
show("Finer mesh, second order", fine2 * 1e3, "meV")
show("Finer mesh, full free energy", (fx.free - fz.free) * 1e3, "meV")
show("Finer mesh, full half rule", (fx.so - fz.so).sum() / 2 * 1e3, "meV")
show("Two Ir layers (first k mesh), full free energy", (tx.free - tz.free) * 1e3, "meV")
print("Two Ir layers (first k mesh), half <V> on Co, Ir, Ir:",
      *[f"{v * 1e3:.4f}" for v in (tx.so - tz.so) / 2], "meV")
show("Dipolar anisotropy of the Co layer", dipole * 1e3, "meV")
show("Exchange-field relaxation, estimate without feedback", relax_spin * 1e3, "meV")
show("Rough charging energy used", CHARGE_U, "eV", 1)
show("Layer-charge relaxation, unscreened estimate", relax_charge * 1e3, "meV")
show("Rough M(300 K)/M(0) used", REDUCED_M, "", 1)
print(f"Anisotropy factor, M squared to M cubed: "
      f"{REDUCED_M**2:.2f} to {REDUCED_M**3:.2f}")
print("checks complete")
```

Running it gives:

```
All anisotropies: x minus z, per Co atom; positive = easy axis z
Spin-orbit constant Co: 0.07 eV
Spin-orbit constant Ir: 0.50 eV
Hopping sigma, pi, delta Co: -0.5 0.25 -0.05 eV
Hopping sigma, pi, delta Ir: -1.0 0.5 -0.1 eV
d electrons Co, Ir: 8.0 7.5
Exchange splitting Co: 2.0 eV
Atom spacing: 0.27 nm
Temperature: 300 K
Thermal energy kT: 25.85 meV
Ir level above Co level (nearly neutral layers): 0.40 eV
Spin moment Co, no spin-orbit: 1.902 Bohr magnetons
Spin moment Ir, no spin-orbit: 0.460 Bohr magnetons
Single ion levels xy,yz,z2,xz,x2-y2: 0.9 0.3 1.2 0.0 0.7 eV
Ion, single ground orbital: dE/d<sV>: 0.5000
Ion, single ground orbital: d<H0>/d<sV>: -0.5000
Ion, doublet (yz level 0): dE/d<sV>: 1.0010
Ion: error ratio when s doubles: 7.87
Largest site Hellmann-Feynman error: 3.2e-08 eV
Largest first-order term at one k, n=x: 276.781 meV
Its average over k: 6.2e-15 meV
k mesh: 40 x 40
Second order, K CoCo anisotropy: -0.7187 meV
Second order, K CoIr anisotropy: 0.1770 meV
Second order, K IrIr anisotropy: 24.5127 meV
Second order, share of Co: -0.2708 meV
Second order, share of Ir: 12.3448 meV
Second order, total from states: 12.0740 meV
Same from free energy at small s: 12.0740 meV
Same from half <sV> at small s: 12.0740 meV
Second order, lost if Co coupling removed: -0.1824 meV
Second order, lost if Ir coupling removed: 12.4333 meV
s=0.10: free energy 0.1335, half rule 0.1389 meV
s=0.25: free energy 0.8663, half rule 0.8284 meV
s=0.50: free energy 2.6005, half rule 1.4867 meV
s=1.00: free energy 3.8033, half rule -0.3442 meV
Full coupling, half <V> on Co: 1.4829 meV
Full coupling, half <V> on Ir: -1.8271 meV
Full coupling, free energy: 8.36 mJ/m2
Full coupling, half rule: -0.76 mJ/m2
Second order, total: 26.54 mJ/m2
Finer k mesh: 60 x 60
Finer mesh, second order: 12.6266 meV
Finer mesh, full free energy: 3.8274 meV
Finer mesh, full half rule: -0.4144 meV
Two Ir layers (first k mesh), full free energy: -4.1350 meV
Two Ir layers (first k mesh), half <V> on Co, Ir, Ir: 0.1256 -2.7384 -1.2200 meV
Dipolar anisotropy of the Co layer: -0.0669 meV
Exchange-field relaxation, estimate without feedback: 0.5258 meV
Rough charging energy used: 2.0 eV
Layer-charge relaxation, unscreened estimate: 0.4897 meV
Rough M(300 K)/M(0) used: 0.9
Anisotropy factor, M squared to M cubed: 0.81 to 0.73
checks complete
```
